# Initial Emission Rate of Traps with a Gaussian Energy Distribution: verification in Python

```python
"""
Result under test: traps with Gaussian depths (mean E0, standard deviation s)
and emission rate e(E) = A exp(-E/kT), all filled at t = 0, have the initial
mean emission rate <e> = e(E0) * R with R = exp(a^2/2), a = s/(kT).
For s = 20 meV and T = 200 K, R is about 1.96.

Symbols: E = trap depth below the conduction band; A = sigma*v*Nc (capture
cross section, thermal speed, effective density of states); n(t) = filled
fraction; k(t) = -d ln n/dt; W = depletion width; lam = distance from the
depletion edge to the point where the trap level crosses the Fermi level.
Energies are in eV and effective masses in units of m0; other internal
quantities are in SI units unless noted.
The silicon and contact parameters are rough typical values, and the edge of
the depletion layer is taken as sharp.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.stats import norm

q, hbar, m0 = const.e, const.hbar, const.m_e
kB_eV = const.k / const.e

# ---------------- inputs ----------------
T, s, E0 = 200.0, 0.020, 0.40
sigma = 1e-15 * 1e-4            # m^2
donors = 1e15 * 1e6             # m^-3
barrier, reverse_bias = 0.65, 2.0
pulse_time = 1e-3               # s
m_long, m_trans, valleys = 0.916, 0.19, 6
eps = 11.7 * const.epsilon_0
breakdown_field = 3e7           # V/m, rough
richardson = 110e4              # A/(m^2 K^2), rough
drift_speed = 1e5               # m/s, rough

kT = kB_eV * T
a = s / kT
R = np.exp(a**2 / 2)

# ---------------- emission law from detailed balance ----------------
m_dos = valleys**(2/3) * (m_trans**2 * m_long)**(1/3)
m_cond = 3 / (2/m_trans + 1/m_long)
Nc = 2 * (m_dos*m0*kT*q / (2*np.pi*hbar**2))**1.5
v_th = np.sqrt(3*kT*q / (m_cond*m0))
A = sigma * v_th * Nc


def rate(E, temperature=T):
    return A * np.exp(-E / (kB_eV*temperature))


e0 = rate(E0)
fermi_depth = kT * np.log(Nc / donors)
# electron density by Fermi-Dirac integration over six ellipsoidal valleys
dos_factor = (valleys * np.sqrt(m_trans**2*m_long) * (2*m0)**1.5
              / (2*np.pi**2*hbar**3) * (kT*q)**1.5)
n_free = dos_factor * quad(
    lambda y: 2*y*y / (np.exp(y*y + fermi_depth/kT) + 1), 0, 7)[0]
f_trap = 1 / (1 + np.exp((fermi_depth - E0) / kT))
empty_over_filled = np.exp((fermi_depth - E0) / kT)
assert abs(f_trap*empty_over_filled + f_trap - 1) < 1e-12
assert abs(sigma*v_th*n_free*empty_over_filled / e0 - 1) < 1e-3

# ---------------- mean rate by quadrature over energy ----------------
z = np.linspace(-14, 14, 2801)
dz = z[1] - z[0]
weight = np.exp(-z**2/2) / np.sqrt(2*np.pi) * dz
E = E0 + s*z
e = rate(E)


def ratio_quadrature(width, temperature):
    energies = E0 + width*z
    return (np.sum(weight*rate(energies, temperature))
            / rate(E0, temperature))


R_num = ratio_quadrature(s, T)
for width, temp in [(0.020, 200.), (0.010, 150.), (0.025, 300.)]:
    expected = np.exp(width**2 / (2*(kB_eV*temp)**2))
    assert abs(ratio_quadrature(width, temp)/expected - 1) < 1e-9
assert abs(R_num - 1.96) < 0.005
s_fwhm = s / (2*np.sqrt(2*np.log(2)))
R_fwhm = ratio_quadrature(s_fwhm, T)

# emission-weighted distribution: shifted centre, unchanged width
p_emit = weight*e / np.sum(weight*e)
centre_emit = np.sum(p_emit*E)
width_emit = np.sqrt(np.sum(p_emit*(E - centre_emit)**2))
assert abs(centre_emit - (E0 - s**2/kT)) < 1e-9
assert abs(width_emit - s) < 1e-9
# the central rate is the median rate
share_faster = quad(norm.pdf, -14, brentq(
    lambda y: rate(E0 + s*y)/e0 - 1, -3, 4))[0]
assert abs(share_faster - 0.5) < 1e-8

# ---------------- transient; time tau in units of 1/e0 ----------------
def filled(tau):
    return np.sum(weight*np.exp(-e/e0*tau))


def k_rel(tau):
    survive = weight*np.exp(-e/e0*tau)
    return np.sum(survive*e/e0) / np.sum(survive)


h = 1e-5
slope = (-3*np.log(filled(0)) + 4*np.log(filled(h))
         - np.log(filled(2*h))) / (2*h)
assert abs(-slope/R - 1) < 1e-5
k_slope = (-3*k_rel(0) + 4*k_rel(h) - k_rel(2*h)) / (2*h)
assert abs(k_slope/(-(R**4 - R**2)) - 1) < 1e-4
taus = np.logspace(-4, 2, 60)
assert np.all(np.diff([k_rel(t) for t in taus]) < 0)
tau_cross = brentq(lambda t: k_rel(t) - 1, 1e-4, 10)
tau_ten = brentq(lambda t: k_rel(t) - 0.9*R, 1e-6, 1)
u = np.linspace(-25, 25, 1501)
mean_time = np.sum([filled(np.exp(x))*np.exp(x) for x in u])*(u[1]-u[0])
assert abs(mean_time/R - 1) < 1e-6

# ---------------- cut Gaussian and energy-dependent prefactor ----------
R_cut = {}
for c in (2, 3):
    top = quad(lambda y: norm.pdf(y)*rate(E0+s*y)/e0, -c, c)[0]
    R_cut[c] = top / quad(norm.pdf, -c, c)[0]
    formula = R*(norm.cdf(c+a)-norm.cdf(a-c))/(2*norm.cdf(c)-1)
    assert abs(R_cut[c]/formula - 1) < 1e-8
alpha = np.log(2) / 0.1         # sigma doubles per 0.1 eV of depth
R_alpha = np.sum(weight*np.exp(alpha*(E-E0))*e) / e0
assert abs(R_alpha/np.exp(s**2*(1/kT-alpha)**2/2) - 1) < 1e-9

# ---------------- depletion layer and capacitance weighting ------------
V_bi = barrier - fermi_depth
V_r = V_bi + reverse_bias


def width_of(V):
    return np.sqrt(2*eps*V / (q*donors))


W_r, W_p = width_of(V_r), width_of(V_bi)


def lam(depth):
    return width_of(depth - fermi_depth)


def bending(W, start=0., stop=0., extra=0.):
    """Numerical Poisson solution: position and band bending in volts."""
    x = np.linspace(0, W, 40001)
    rho = donors + extra*((x >= start) & (x <= stop))
    dist = W - x[::-1]
    field = cumulative_trapezoid(rho[::-1], dist, initial=0)*q/eps
    phi = cumulative_trapezoid(field, dist, initial=0)
    return x, phi[::-1]


x_grid, phi_grid = bending(W_r)
x_cross = np.interp(E0-fermi_depth, phi_grid[::-1], x_grid[::-1])
assert abs(x_cross/(W_r-lam(E0)) - 1) < 1e-5
x1, x2 = W_p-lam(E0), W_r-lam(E0)
extra = 1e-3*donors
W_new = brentq(lambda W: bending(W, x1, x2, extra)[1][0] - V_r,
               0.98*W_r, 1.02*W_r)
dW_linear = -extra*(x2**2-x1**2) / (2*donors*W_r)
assert abs((W_new-W_r)/dW_linear - 1) < 0.01   # second order in extra
core = np.abs(z) <= 8
depth_weight = (W_r+W_p)/2 - lam(E[core])
assert np.all(W_p - lam(E[core]) > 0)
wc = weight[core]*depth_weight
R_cap = np.sum(wc*e[core]) / np.sum(wc) / e0

# ---------------- field effects ----------------
F_max = q*donors*W_r/eps


def enhancement(F, depth):
    K = 4/3*np.sqrt(2*m_trans*m0*(kT*q)**3) / (q*hbar*F)
    return 1 + quad(lambda y: np.exp(y-K*y**1.5), 0, depth/kT,
                    limit=200)[0]


enh_max = enhancement(F_max, E0)
nodes, gw = np.polynomial.hermite_e.hermegauss(20)
gw = gw/np.sum(gw)
R_tunnel = sum(w*rate(E0+s*y)*enhancement(F_max, E0+s*y)
               for y, w in zip(nodes, gw)) / (e0*enh_max)
assert abs(R_tunnel/R - 1) < 1e-3
xs = np.linspace(x1, x2, 61)
enh_x = np.array([enhancement(q*donors*(W_r-x)/eps, E0) for x in xs])
enh_mean = np.sum(xs*enh_x)/np.sum(xs)
pf_lowering = np.sqrt(q*F_max/(np.pi*eps))
pf_factor = np.exp(pf_lowering/kT)

# ---------------- filling, leakage, mass anisotropy ----------------
capture = sigma*v_th*donors
occupied = capture/(capture+e) * (1-np.exp(-(capture+e)*pulse_time))
R_fill = np.sum(weight*occupied*e)/np.sum(weight*occupied)/e0
image = np.sqrt(q*F_max/(4*np.pi*eps))
J_leak = richardson*T**2*np.exp(-(barrier-image)/kT)
capture_leak = sigma*v_th*J_leak/(q*drift_speed)
assert capture_leak < 1e-3*e0 and abs(R_fill/R-1) < 1e-2
mean_speed = np.sqrt(8*kT*q/(np.pi*m0))*quad(
    lambda c: np.sqrt((1-c*c)/m_trans + c*c/m_long), 0, 1)[0]


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("standard deviation s", s*1e3, "meV")
show("thermal energy kT", kT*1e3, "meV", ".3f")
show("a = s/kT", a, "", ".4f")
show("a^2/2", a*a/2, "", ".4f")
show("R from formula", R, "", ".4f")
show("R from energy quadrature", R_num, "", ".4f")
show("R if 20 meV is full width at half maximum", R_fwhm, "", ".4f")
show("shift of emission-weighted centre", (centre_emit-E0)*1e3, "meV")
show("width of emission-weighted distribution", width_emit*1e3, "meV")
show("central depth E0", E0, "eV")
show("capture cross section", sigma*1e4, "cm2")
show("donor density", donors*1e-6, "cm^-3")
show("barrier height", barrier, "eV")
show("reverse bias", reverse_bias, "V")
show("density-of-states mass", m_dos, "m0")
show("conductivity mass", m_cond, "m0")
show("effective density of states Nc", Nc*1e-6, "cm^-3")
show("thermal speed", v_th*100, "cm/s")
show("prefactor A", A, "s^-1")
show("central rate e0", e0, "s^-1")
show("initial mean rate", R_num*e0, "s^-1")
show("central time 1/e0", 1e3/e0, "ms")
show("mean emission time", 1e3*mean_time/e0, "ms")
show("initial slope of k, in e0^2", k_slope)
show("time for k to fall 10 percent", 1e3*tau_ten/e0, "ms")
show("time when k = e0", 1e3*tau_cross/e0, "ms")
show("filled fraction when k = e0", filled(tau_cross))
for t in (0.01, 0.1, 1.0):
    show(f"k/e0 at e0*t = {t}", k_rel(t))
show("R for Gaussian cut at 2 s", R_cut[2])
show("R for Gaussian cut at 3 s", R_cut[3])
show("R if cross section doubles per 0.1 eV depth", R_alpha)
show("R at 201 K", ratio_quadrature(s, 201.), "", ".4f")
show("R at s = 21 meV", ratio_quadrature(0.021, T), "", ".4f")
show("R at 300 K", ratio_quadrature(s, 300.), "", ".4f")
show("Fermi level below conduction band", fermi_depth, "eV")
show("depletion width under reverse bias", W_r*1e9, "nm")
show("depletion width during pulse", W_p*1e9, "nm")
show("crossing distance lambda at E0", lam(E0)*1e9, "nm")
show("R with capacitance weighting, sharp layer limits, no recapture", R_cap)
show("maximum field", F_max*1e-8, "MV/cm")
show("maximum field / rough breakdown field", F_max/breakdown_field)
show("semiclassical tunnelling factor at maximum field (not valid here, far too high)", enh_max)
show("semiclassical tunnelling factor, mean of probed layer (not valid here, far too high)", enh_mean)
show("R with tunnelling at maximum field", R_tunnel, "", ".4f")
show("Poole-Frenkel lowering at maximum field", pf_lowering*1e3, "meV")
show("Poole-Frenkel rate factor (charged empty trap)", pf_factor)
show("capture rate during pulse, neutral silicon", capture, "s^-1")
show("relative change of R by incomplete filling, neutral silicon", R_fill/R-1, "", ".2e")
show("capture rate from leakage current", capture_leak, "s^-1", ".2e")
show("mean speed / rms speed, anisotropic mass", mean_speed/v_th)
show("donor density / Nc", donors/Nc, "", ".2e")
print("done: every assertion held")
```

It prints:

```
temperature: 200 K
standard deviation s: 20 meV
thermal energy kT: 17.235 meV
a = s/kT: 1.1605
a^2/2: 0.6733
R from formula: 1.9607
R from energy quadrature: 1.9607
R if 20 meV is full width at half maximum: 1.1291
shift of emission-weighted centre: -23.21 meV
width of emission-weighted distribution: 20 meV
central depth E0: 0.4 eV
capture cross section: 1e-15 cm2
donor density: 1e+15 cm^-3
barrier height: 0.65 eV
reverse bias: 2 V
density-of-states mass: 1.06 m0
conductivity mass: 0.2582 m0
effective density of states Nc: 1.49e+19 cm^-3
thermal speed: 1.877e+07 cm/s
prefactor A: 2.797e+11 s^-1
central rate e0: 23.29 s^-1
initial mean rate: 45.66 s^-1
central time 1/e0: 42.94 ms
mean emission time: 84.2 ms
initial slope of k, in e0^2: -10.94
time for k to fall 10 percent: 0.9993 ms
time when k = e0: 14.2 ms
filled fraction when k = e0: 0.6476
k/e0 at e0*t = 0.01: 1.865
k/e0 at e0*t = 0.1: 1.419
k/e0 at e0*t = 1.0: 0.6195
R for Gaussian cut at 2 s: 1.641
R for Gaussian cut at 3 s: 1.901
R if cross section doubles per 0.1 eV depth: 1.685
R at 201 K: 1.9477
R at s = 21 meV: 2.1008
R at 300 K: 1.3489
Fermi level below conduction band: 0.1656 eV
depletion width under reverse bias: 1792 nm
depletion width during pulse: 791.4 nm
crossing distance lambda at E0: 550.5 nm
R with capacitance weighting, sharp layer limits, no recapture: 2.035
maximum field: 0.02772 MV/cm
maximum field / rough breakdown field: 0.0924
semiclassical tunnelling factor at maximum field (not valid here, far too high): 1.759
semiclassical tunnelling factor, mean of probed layer (not valid here, far too high): 1.419
R with tunnelling at maximum field: 1.9607
Poole-Frenkel lowering at maximum field: 36.94 meV
Poole-Frenkel rate factor (charged empty trap): 8.529
capture rate during pulse, neutral silicon: 1.877e+07 s^-1
relative change of R by incomplete filling, neutral silicon: -6.92e-06
capture rate from leakage current: 6.28e-06 s^-1
mean speed / rms speed, anisotropic mass: 0.9069
donor density / Nc: 6.71e-05
done: every assertion held
```
